# Midgap tunnelling decay in InAs: two-band against parabolic dispersion: a program that tests the result

```python
"""Midgap tunnelling decay in a symmetric two-band barrier.

Result under test: at midgap, kappa_parabolic / kappa_two_band = sqrt(2)
when both dispersions have the same conduction-edge mass.
Symbols: gap = band gap (eV); half = gap/2; mass = edge mass / free mass;
P = interband coupling (eV nm); e = energy measured from barrier midgap (eV);
kappa = decay constant of the wave function (1/nm); length = barrier (nm).
The two-band Hamiltonian is half*sigma_z + P*k*sigma_x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

gap, mass, length, temperature = 0.36, 0.023, 15.0, 300.0
lead_fermi = 0.10          # energy above the lead conduction edge, eV
split_off = 0.39           # rough spin-orbit splitting, eV
heavy_mass = 0.4           # rough heavy-hole mass / free mass
drain_bias = 0.10          # V, used only to size the effect of a tilt
half = gap / 2
step = half + lead_fermi   # lead midgap lies this far below barrier midgap
hb2 = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0, eV nm^2
kT = const.k * temperature / const.e
P = np.sqrt(hb2 * half / mass)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)


def kappa(e, model):
    """Derived decay constant inside the gap."""
    depth = half - e
    factor = 1 - depth / gap if model == "two" else 1.0
    return np.sqrt(2 * mass / hb2 * depth * factor)


def kappa_matrix(e, kt=0.0):
    """Decay constant from the eigenvalue problem for complex k."""
    matrix = sx @ (e * one - half * sz - P * kt * sy) / P
    return np.max(np.abs(np.linalg.eigvals(matrix).imag))


def edge_masses(kt=0.0):
    """Edge energy and both edge masses by diagonalization."""
    dk = 1e-3
    e0 = np.linalg.eigvalsh(half * sz + P * kt * sy)
    e1 = np.linalg.eigvalsh(half * sz + P * kt * sy + P * dk * sx)
    curvature = 2 * (e1 - e0) / dk**2
    return e0[1], hb2 / curvature[1], -hb2 / curvature[0]


# Band-edge masses and the complex band
edge, mass_c, mass_v = edge_masses()
assert abs(mass_c / mass - 1) < 1e-4 and abs(mass_v / mass - 1) < 1e-4
energies = np.linspace(-0.95 * half, 0.95 * half, 39)
numeric = np.array([kappa_matrix(e) for e in energies])
assert np.allclose(numeric, kappa(energies, "two"), rtol=1e-9)
assert abs(energies[np.argmax(numeric)]) < 1e-12
k_two, k_par = kappa(0.0, "two"), kappa(0.0, "par")


def generator(e, model):
    """Matrix M in psi' = M psi, directly from each wave equation."""
    if model == "two":
        return np.linalg.inv(-1j * P * sx) @ (e * one - half * sz)
    return np.array([[0, 1j], [-2j * mass / hb2 * (half - e), 0]])


def lead_ratio(e, model):
    m = generator(e, model)
    k = np.sqrt(-m[0, 1] * m[1, 0]).real
    return (1j * k / m[0, 1]).real


def integrate_t(profile, x0, x1, e_left, e_right, model):
    """Transmission by integrating the wave equation from right to left."""
    r_left, r_right = lead_ratio(e_left, model), lead_ratio(e_right, model)
    run = solve_ivp(lambda x, y: generator(profile(x), model) @ y, (x1, x0),
                    np.array([1, r_right], complex), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    a, b = run.y[:, -1]
    incoming = (a + b / r_left) / 2
    return r_right / r_left / abs(incoming)**2


def formula_t(e, model):
    """Matched transmission of the uniform barrier."""
    lead = e + step
    if model == "two":
        alpha, alpha_lead = (e + half) / P, (lead + half) / P
    else:
        alpha = alpha_lead = 2 * half / P
    beta, beta_lead = (e - half) / P, (lead - half) / P
    r = np.sqrt(beta_lead / alpha_lead)
    q = np.sqrt(alpha * beta + 0j)
    sine = length * np.sinc(q * length / np.pi)
    return 1 / abs(np.cos(q * length) - 0.5j * (beta / r + alpha * r) * sine)**2


def slope(make_run, short, long):
    """Mean decay constant from the fall of transmission with length."""
    return -np.log(make_run(long) / make_run(short)) / (2 * (long - short))


models = ("two", "par")
decay = {}
for model in models:
    for e in (-0.06, 0.0, 0.09, 0.25):
        direct = integrate_t(lambda x: e, 0, length, e + step, e + step, model)
        assert abs(direct / formula_t(e, model) - 1) < 1e-5
    decay[model] = slope(lambda L: integrate_t(
        lambda x: 0.0, 0, L, step, step, model), 30.0, 45.0)
assert abs(decay["two"] / k_two - 1) < 1e-5
assert abs(decay["par"] / k_par - 1) < 1e-5
assert abs(decay["par"] / decay["two"] - np.sqrt(2)) < 3e-5

# Rounded and tilted barriers: path-averaged decay constants.
# The rounded profile continues to a high kinetic energy, so that the kink
# where it joins a uniform lead reflects very little.
far_energy = 2.0
rounded, tilted = {}, {}
for model in models:
    rounded[model] = quad(lambda s: kappa(half * s * s, model), 0, 1)[0]
    tilted[model] = quad(lambda s: kappa(drain_bias * s, model), 0, 1)[0]

    def run_round(L):
        end = L / 2 * np.sqrt(far_energy / half)
        return integrate_t(lambda x: half * (2 * x / L)**2,
                           -end, end, far_energy, far_energy, model)

    def run_tilt(L):
        return integrate_t(lambda x: drain_bias * x / L, 0, L,
                           step, step + drain_bias, model)

    assert abs(slope(run_round, 160.0, 240.0) / rounded[model] - 1) < 5e-3
    assert abs(slope(run_tilt, 80.0, 120.0) / tilted[model] - 1) < 5e-3
quartic = quad(lambda s: np.sqrt(1 - s**4), 0, 1)[0]
round_ratio = rounded["par"] / rounded["two"]
assert abs(round_ratio - np.pi / 4 * np.sqrt(2) / quartic) < 1e-7
assert round_ratio < np.sqrt(2)


# Three-band Kane model with the same conduction-edge mass, without remote
# bands; their terms can change the size and sign of the shift in kappa
def kane(k, coupling):
    a, b = np.sqrt(2 / 3) * coupling * k, np.sqrt(1 / 3) * coupling * k
    return (np.array([[gap, a, b], [a, 0, 0], [b, 0, -split_off]])
            + hb2 * k * k / 2 * np.eye(3))


dk = 1e-3
kane_p = brentq(lambda p: (np.linalg.eigvalsh(kane(dk, p))[2] - gap) / dk**2
                - hb2 / (2 * mass), 0.4, 1.6)
light_mass = -hb2 * dk**2 / (2 * np.linalg.eigvalsh(kane(dk, kane_p))[1])
k_kane = brentq(lambda q: np.linalg.det(
    kane(1j * q, kane_p) - half * np.eye(3)).real, 0.5 * k_two, 1.2 * k_par)
assert k_two < k_kane < k_par
k_heavy = np.sqrt(2 * heavy_mass * half / hb2)

# Thin body in the symmetric two-band model, with the transverse wave vector
# taken as pi/thickness; real walls and heavy holes give other values
bodies = []
for thickness in (30.0, 10.0):
    kt = np.pi / thickness
    k_body = kappa_matrix(0.0, kt)
    assert abs(k_body / np.hypot(k_two, kt) - 1) < 1e-9
    body_edge, body_mass, _ = edge_masses(kt)
    body_par = np.sqrt(2 * body_mass * body_edge / hb2)
    assert abs(body_par / k_body - np.sqrt(2)) < 1e-4
    bodies.append((thickness, k_body, 2 * body_edge, body_mass))


def thermal(model, count):
    """Small-bias thermal mean of T and share above the barrier top."""
    low, width = half - step, 1.0
    h = width / count
    e = low + h * (np.arange(count) + 0.5)
    current = formula_t(e, model) / (4 * kT * np.cosh(e / (2 * kT))**2) * h
    return current.sum(), current[e > half].sum() / current.sum()


warm = {model: thermal(model, 20000) for model in models}
shift = {model: abs(thermal(model, 10000)[0] / warm[model][0] - 1)
         for model in models}
assert max(shift.values()) < 1e-3

t_two, t_par = formula_t(0.0, "two"), formula_t(0.0, "par")
f_two, f_par = np.exp(-2 * k_two * length), np.exp(-2 * k_par * length)
print(f"gap: {gap:.2f} eV; midgap depth: {half:.2f} eV")
print(f"edge mass (rough): {mass:.3f} m0")
print(f"barrier length: {length:.0f} nm")
print(f"Fermi level above lead conduction edge: {lead_fermi:.2f} eV")
print(f"hbar^2/m0: {hb2:.5f} eV nm^2")
print(f"two-band coupling P: {P:.4f} eV nm")
print(f"edge masses by diagonalization: {mass_c:.5f}, {mass_v:.5f} m0")
print(f"midgap kappa, two-band: {k_two:.4f} 1/nm")
print(f"midgap kappa, parabolic: {k_par:.4f} 1/nm")
print(f"kappa from T(length), two-band: {decay['two']:.4f} 1/nm")
print(f"kappa from T(length), parabolic: {decay['par']:.4f} 1/nm")
print(f"ratio from T(length): {decay['par'] / decay['two']:.5f}")
print(f"square root of two: {np.sqrt(2):.5f}")
print(f"exponent 2 kappa L, two-band: {2 * k_two * length:.3f}")
print(f"exponent 2 kappa L, parabolic: {2 * k_par * length:.3f}")
print(f"exp(-2 kappa L), two-band: {f_two:.3e}")
print(f"exp(-2 kappa L), parabolic: {f_par:.3e}")
print(f"ratio of exponential factors: {f_two / f_par:.2f}")
print(f"midgap transmission, two-band: {t_two:.3e}")
print(f"midgap transmission, parabolic: {t_par:.3e}")
print(f"ratio of transmissions: {t_two / t_par:.2f}")
print(f"Kane split-off energy (rough): {split_off:.2f} eV")
print(f"Kane light-hole edge mass: {light_mass:.4f} m0")
print(f"Kane midgap kappa: {k_kane:.4f} 1/nm")
print(f"Kane change from two-band: {100 * (k_kane / k_two - 1):.2f} %")
print(f"parabolic/Kane kappa ratio: {k_par / k_kane:.4f}")
print(f"heavy-hole mass (rough): {heavy_mass:.1f} m0")
print(f"heavy-hole midgap kappa: {k_heavy:.3f} 1/nm")
print(f"rounded barrier exponent, two-band: {2*length*rounded['two']:.3f}")
print(f"rounded barrier exponent, parabolic: {2*length*rounded['par']:.3f}")
print(f"rounded barrier exponent ratio: {round_ratio:.4f}")
print(f"drain bias for tilt: {drain_bias:.2f} V")
print(f"mean field of tilt: {drain_bias / length * 10:.4f} MV/cm")
print(f"tilted barrier exponent, two-band: {2*length*tilted['two']:.3f}")
print(f"tilted barrier exponent, parabolic: {2*length*tilted['par']:.3f}")
print(f"tilted exponent ratio: {tilted['par'] / tilted['two']:.4f}")
for thickness, k_body, body_gap, body_mass in bodies:
    print(f"{thickness:.0f} nm body (two-band, kt = pi/thickness): kappa {k_body:.4f} 1/nm, "
          f"gap {body_gap:.3f} eV, mass {body_mass:.4f} m0")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
for model, name in (("two", "two-band"), ("par", "parabolic")):
    print(f"thermal mean transmission, {name}: {warm[model][0]:.3e}")
    print(f"share above barrier top, {name}: {100*warm[model][1]:.1f} %")
    print(f"shift on doubling energy mesh, {name}: {100*shift[model]:.1e} %")
print("tests ok")
```

It prints:

```
gap: 0.36 eV; midgap depth: 0.18 eV
edge mass (rough): 0.023 m0
barrier length: 15 nm
Fermi level above lead conduction edge: 0.10 eV
hbar^2/m0: 0.07620 eV nm^2
two-band coupling P: 0.7722 eV nm
edge masses by diagonalization: 0.02300, 0.02300 m0
midgap kappa, two-band: 0.2331 1/nm
midgap kappa, parabolic: 0.3296 1/nm
kappa from T(length), two-band: 0.2331 1/nm
kappa from T(length), parabolic: 0.3296 1/nm
ratio from T(length): 1.41421
square root of two: 1.41421
exponent 2 kappa L, two-band: 6.993
exponent 2 kappa L, parabolic: 9.889
exp(-2 kappa L), two-band: 9.186e-04
exp(-2 kappa L), parabolic: 5.072e-05
ratio of exponential factors: 18.11
midgap transmission, two-band: 2.155e-03
midgap transmission, parabolic: 1.863e-04
ratio of transmissions: 11.57
Kane split-off energy (rough): 0.39 eV
Kane light-hole edge mass: 0.0301 m0
Kane midgap kappa: 0.2439 1/nm
Kane change from two-band: 4.63 %
parabolic/Kane kappa ratio: 1.3517
heavy-hole mass (rough): 0.4 m0
heavy-hole midgap kappa: 1.375 1/nm
rounded barrier exponent, two-band: 6.112
rounded barrier exponent, parabolic: 7.767
rounded barrier exponent ratio: 1.2708
drain bias for tilt: 0.10 V
mean field of tilt: 0.0667 MV/cm
tilted barrier exponent, two-band: 6.614
tilted barrier exponent, parabolic: 8.351
tilted exponent ratio: 1.2626
30 nm body (two-band, kt = pi/thickness): kappa 0.2555 1/nm, gap 0.395 eV, mass 0.0252 m0
10 nm body (two-band, kt = pi/thickness): kappa 0.3912 1/nm, gap 0.604 eV, mass 0.0386 m0
temperature: 300 K; kT: 0.02585 eV
thermal mean transmission, two-band: 3.429e-03
share above barrier top, two-band: 12.7 %
shift on doubling energy mesh, two-band: 2.7e-07 %
thermal mean transmission, parabolic: 9.620e-04
share above barrier top, parabolic: 33.7 %
shift on doubling energy mesh, parabolic: 6.3e-09 %
tests ok
```
